# Two Proofs of the Error Bound for a Truncated Multipole Expansion: a numerical check

```python
"""
Result under test: for point charges q_i at |r_i| <= a, with Q = sum |q_i|,
the multipole expansion truncated after order p has, at distance r > a, an error
    |Phi - Phi_p| <= (1/(4 pi eps0)) * Q * (a/r)**(p+1) / (r - a).
Lengths are in nm and charges in units of e; the factor VOLT = e/(4 pi eps0 nm)
turns (charge/length) into volts. Direct Coulomb sums are compared with
truncated sums built from multipole moments.
"""
from fractions import Fraction
from math import ceil, comb, factorial, log, pi
import numpy as np
from scipy.constants import e, epsilon_0
from scipy.special import lpmv

VOLT = e / (4 * pi * epsilon_0 * 1e-9)


def direct_sum(charges, positions, field):
    """Exact sum of q_i / |r - r_i|."""
    return np.sum(charges / np.linalg.norm(field - positions, axis=1))


def spherical_term(l, charges, positions, field):
    """Order-l term from real spherical-harmonic moments."""
    radii = np.linalg.norm(positions, axis=1)
    cos_src = np.clip(positions[:, 2] / radii, -1, 1)
    phi_src = np.arctan2(positions[:, 1], positions[:, 0])
    r = np.linalg.norm(field)
    cos_fld = np.clip(field[2] / r, -1, 1)
    phi_fld = np.arctan2(field[1], field[0])
    total = 0.0
    for m in range(l + 1):
        weight = (1 if m == 0 else 2) * factorial(l - m) / factorial(l + m)
        radial = charges * radii**l * lpmv(m, l, cos_src)
        moment_cos = np.sum(radial * np.cos(m * phi_src))
        moment_sin = np.sum(radial * np.sin(m * phi_src))
        angular = (np.cos(m * phi_fld) * moment_cos
                   + np.sin(m * phi_fld) * moment_sin)
        total += weight * lpmv(m, l, cos_fld) * angular
    return total / r**(l + 1)


def partial_sums(p_max, charges, positions, field):
    """Truncated potentials for p = 0 ... p_max."""
    return np.cumsum([spherical_term(l, charges, positions, field)
                      for l in range(p_max + 1)])


def binomial_weight(k):
    """Coefficient of z**k in (1 - z)**(-1/2)."""
    return comb(2 * k, k) / 4**k


def cartesian_term(l, charges, positions, field):
    """Order-l term from Cartesian moments of the charges."""
    r = np.linalg.norm(field)
    u = field / r
    square = np.sum(positions**2, axis=1)
    total = 0.0
    for k in range(l // 2 + 1):
        n = l - 2 * k
        factor = (-1)**k * binomial_weight(l - k) * comb(l - k, k) * 2**n
        for i in range(n + 1):
            for j in range(n - i + 1):
                s = n - i - j
                multi = factorial(n) // (factorial(i) * factorial(j) * factorial(s))
                moment = np.sum(charges * square**k * positions[:, 0]**i
                                * positions[:, 1]**j * positions[:, 2]**s)
                total += factor * multi * u[0]**i * u[1]**j * u[2]**s * moment
    return total / r**(l + 1)


def error_bound(p, total_abs, a, r):
    return total_abs * (a / r)**(p + 1) / (r - a)


rng = np.random.default_rng(7)

# Legendre coefficients: Fourier extraction from the generating function
# against the positive-weight cosine sum and the explicit polynomial.
n_fft, t_radius = 128, 0.5
t_circle = t_radius * np.exp(2j * pi * np.arange(n_fft) / n_fft)
largest_legendre = 0.0
for gamma in np.linspace(0, pi, 41):
    x = np.cos(gamma)
    generating = (1 - 2 * x * t_circle + t_circle**2)**(-0.5)
    extracted = (np.fft.fft(generating) / n_fft).real
    for l in range(13):
        value = extracted[l] / t_radius**l
        cosine_sum = sum(binomial_weight(k) * binomial_weight(l - k)
                         * np.cos((l - 2 * k) * gamma) for k in range(l + 1))
        polynomial = sum((-1)**k * binomial_weight(l - k) * comb(l - k, k)
                         * (2 * x)**(l - 2 * k) for k in range(l // 2 + 1))
        assert abs(value - cosine_sum) < 1e-10
        assert abs(value - polynomial) < 1e-10
        assert abs(value) <= 1 + 1e-10
        largest_legendre = max(largest_legendre, abs(value))
for l in range(21):
    exact = sum(Fraction(comb(2 * k, k) * comb(2 * (l - k), l - k), 4**l)
                for k in range(l + 1))
    assert exact == 1

# The inequality on random charge sets, including field points near the ball.
n_trials, worst_ratio = 300, 0.0
for trial in range(n_trials):
    n_charges = int(rng.integers(1, 7))
    directions = rng.normal(size=(n_charges, 3))
    directions /= np.linalg.norm(directions, axis=1)[:, None]
    places = directions * rng.uniform(0.05, 1, n_charges)[:, None]
    q_random = rng.normal(size=n_charges)
    r_random = rng.uniform(1.1, 4)
    point = rng.normal(size=3)
    point *= r_random / np.linalg.norm(point)
    errors = np.abs(direct_sum(q_random, places, point)
                    - partial_sums(8, q_random, places, point))
    for p in range(9):
        limit = error_bound(p, np.sum(np.abs(q_random)), 1.0, r_random)
        assert errors[p] <= limit + 1e-12
        worst_ratio = max(worst_ratio, errors[p] / limit)

# Worked example.
a = 1.0
charges = np.array([2.0, -1.0, 1.0, -1.0])
positions = np.array([[0.6, 0.0, 0.8], [-0.8, 0.6, 0.0],
                      [0.0, -0.6, 0.4], [0.2, 0.4, -0.8]])
field = np.array([1.0, 2.0, 2.0])
r = np.linalg.norm(field)
Q = np.sum(np.abs(charges))
assert np.all(np.linalg.norm(positions, axis=1) <= a * (1 + 1e-12))
for l in range(9):
    assert abs(spherical_term(l, charges, positions, field)
               - cartesian_term(l, charges, positions, field)) < 1e-12

print(f"e/(4 pi eps0 * 1 nm) = {VOLT:.6f} V")
print(f"ball radius a = {a:.1f} nm, field distance r = {r:.1f} nm, a/r = {a/r:.6f}")
print(f"field point (nm): {field}")
for q, place in zip(charges, positions):
    print(f"charge {q:+.0f} e at {place} nm: |r_i| = {np.linalg.norm(place):.4f} nm,"
          f" |r - r_i| = {np.linalg.norm(field - place):.6f} nm")
dipole = charges @ positions
print(f"absolute charge Q = {Q:.0f} e, net charge = {np.sum(charges):+.0f} e")
print(f"dipole moment (e nm): {np.round(dipole, 6)},"
      f" component along r = {dipole @ field / r:.6f} e nm")
exact_volts = VOLT * direct_sum(charges, positions, field)
print(f"exact potential = {exact_volts:.8f} V")
print("p, truncated potential (V), true error (V), bound (V), error/bound")
truncated = VOLT * partial_sums(8, charges, positions, field)
for p in range(9):
    err = abs(exact_volts - truncated[p])
    limit = VOLT * error_bound(p, Q, a, r)
    assert err <= limit
    print(f"{p}  {truncated[p]:.8f}  {err:.3e}  {limit:.3e}  {err/limit:.4f}")

# Sharpness: all charge at the point of the ball nearest to the field point.
q_near, place_near = np.array([Q]), np.array([a * field / r])
near_exact = direct_sum(q_near, place_near, field)
near_errors = np.abs(near_exact - partial_sums(10, q_near, place_near, field))
for p in range(11):
    assert abs(near_errors[p] / error_bound(p, Q, a, r) - 1) < 1e-7

# Order that guarantees a tolerance, tested on actual truncation errors.
tolerance = 1e-3
real_order = log(VOLT * Q / (tolerance * (r - a))) / log(r / a)
p_needed = max(0, ceil(real_order) - 1)
assert VOLT * near_errors[p_needed] <= tolerance
assert VOLT * near_errors[p_needed - 1] > tolerance
n_directions, largest_error = 400, 0.0
for sample in range(n_directions):
    point = rng.normal(size=3)
    point *= r / np.linalg.norm(point)
    err = VOLT * abs(direct_sum(charges, positions, point)
                     - partial_sums(p_needed, charges, positions, point)[-1])
    largest_error = max(largest_error, err)
assert largest_error <= tolerance
print(f"tolerance = {tolerance*1e3:.1f} mV: p + 1 >= {real_order:.4f},"
      f" so p = {p_needed}")
print(f"example, largest error at p = {p_needed} over {n_directions} directions"
      f" = {largest_error*1e3:.4f} mV")
for p in (p_needed - 1, p_needed):
    print(f"worst case ({Q:.0f} e at nearest point), true error at p = {p}:"
          f" {VOLT*near_errors[p]*1e3:.4f} mV")

# A neutral pair: zero net charge, nonzero truncation error.
q_pair = np.array([1.0, -1.0])
pair = np.array([[0.0, 0.0, a], [0.0, 0.0, -a]])
axis_point = np.array([0.0, 0.0, r])
pair_error = VOLT * abs(direct_sum(q_pair, pair, axis_point)
                        - partial_sums(2, q_pair, pair, axis_point)[-1])
pair_bound = VOLT * error_bound(2, 2.0, a, r)
net_bound = VOLT * error_bound(2, abs(np.sum(q_pair)), a, r)
assert net_bound < pair_error <= pair_bound
print(f"neutral pair +1 e, -1 e at z = +{a:.0f}, -{a:.0f} nm, field point z = {r:.0f} nm,"
      f" p = 2:")
print(f"  true error = {pair_error*1e3:.4f} mV, bound with Q = 2 e:"
      f" {pair_bound*1e3:.4f} mV, with net charge: {net_bound*1e3:.4f} mV")
print(f"largest |P_l| found for l <= 12: {largest_legendre:.10f}")
print(f"random charge sets: {n_trials}, largest error/bound = {worst_ratio:.4f}")
print("checks complete")
```

Running it gives:

```
e/(4 pi eps0 * 1 nm) = 1.439965 V
ball radius a = 1.0 nm, field distance r = 3.0 nm, a/r = 0.333333
field point (nm): [1. 2. 2.]
charge +2 e at [0.6 0.  0.8] nm: |r_i| = 1.0000 nm, |r - r_i| = 2.366432 nm
charge -1 e at [-0.8  0.6  0. ] nm: |r_i| = 1.0000 nm, |r - r_i| = 3.033150 nm
charge +1 e at [ 0.  -0.6  0.4] nm: |r_i| = 0.7211 nm, |r - r_i| = 3.212476 nm
charge -1 e at [ 0.2  0.4 -0.8] nm: |r_i| = 0.9165 nm, |r - r_i| = 3.322650 nm
absolute charge Q = 5 e, net charge = +1 e
dipole moment (e nm): [ 1.8 -1.6  2.8], component along r = 1.400000 e nm
exact potential = 0.75711289 V
p, truncated potential (V), true error (V), bound (V), error/bound
0  0.47998818  2.771e-01  1.200e+00  0.2309
1  0.70398267  5.313e-02  4.000e-01  0.1328
2  0.76869219  1.158e-02  1.333e-01  0.0868
3  0.76570559  8.593e-03  4.444e-02  0.1933
4  0.75895026  1.837e-03  1.481e-02  0.1240
5  0.75719311  8.021e-05  4.938e-03  0.0162
6  0.75702766  8.524e-05  1.646e-03  0.0518
7  0.75706739  4.550e-05  5.487e-04  0.0829
8  0.75709809  1.480e-05  1.829e-04  0.0809
tolerance = 1.0 mV: p + 1 >= 7.4536, so p = 7
example, largest error at p = 7 over 400 directions = 0.1626 mV
worst case (5 e at nearest point), true error at p = 6: 1.6461 mV
worst case (5 e at nearest point), true error at p = 7: 0.5487 mV
neutral pair +1 e, -1 e at z = +1, -1 nm, field point z = 3 nm, p = 2:
  true error = 39.9990 mV, bound with Q = 2 e: 53.3320 mV, with net charge: 0.0000 mV
largest |P_l| found for l <= 12: 1.0000000000
random charge sets: 300, largest error/bound = 0.6107
checks complete
```
